# The Lambda-Region Correction to Trap Density from Capacitance Transients: a program that tests the result

```python
# Lambda-region correction in capacitance transients of a depleted n-type layer.
# Result under test:
#   N_T/N = (W_0^2 - W_inf^2) / (x_R^2 - x_P^2),
#   x_R = W_inf - lam,  x_P = max(W_P - lam, 0),
#   lam = sqrt(2 eps dE / (q^2 N)); thermal refinement: dE -> dE - kT.
# N: net shallow density (traps filled); N_T: trap density; dE: bulk E_F - E_T.
# W_P, W_0, W_inf: eps*area/capacitance in the pulse, just after it, at the end.
# Independent side: nonlinear Poisson equation with Boltzmann electrons and
# Fermi occupancy of traps; capacitance from its linear response.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import expit

EPS = 12.0 * const.epsilon_0          # F/m
N_SHALLOW = 1e15                      # cm^-3
DEPTH = 0.30                          # eV, bulk E_F - E_T
AREA = 1e-6                           # m^2
REST, PULSE = 5.0, 1.0                # eV, band bending at the interface
STEP = 1.0                            # nm
x = np.arange(0.0, 4200.0 + STEP, STEP)


def thermal_energy(temperature):
    return const.k * temperature / const.e          # eV


def length_for(energy):
    """sqrt(2 eps energy/(q^2 N)) in nm for an energy in eV."""
    return 1e9 * np.sqrt(2 * EPS * energy / (const.e * N_SHALLOW * 1e6))


def tridiagonal_solve(diagonal, rhs):
    bands = np.empty((2, diagonal.size))
    bands[0] = -1.0
    bands[1] = diagonal
    return solveh_banded(bands, rhs)


def poisson(bending, temperature, ratio, frozen_empty=None):
    """Band bending u (in kT), empty trap fraction, and capacitance widths."""
    kt = thermal_energy(temperature)
    debye = length_for(kt) / np.sqrt(2)
    scale = (STEP / debye) ** 2
    surface, level = bending / kt, DEPTH / kt
    ratio = ratio * np.ones_like(x)
    u = 0.5 * (np.maximum(debye * np.sqrt(2 * surface) - x, 0) / debye) ** 2
    u[0], u[-1] = surface, 0.0

    def empty_fraction(v):
        return expit(v - level) if frozen_empty is None else frozen_empty

    def energy(v):
        if frozen_empty is None:
            trap = ratio * np.logaddexp(0.0, v - level)
        else:
            trap = ratio * frozen_empty * v
        local = v + np.exp(np.minimum(-v, 500.0)) + trap
        return 0.5 * np.sum(np.diff(v) ** 2) + scale * np.sum(local[1:-1])

    converged = False
    for _ in range(500):
        p = empty_fraction(u)
        electrons = np.exp(np.minimum(-u, 500.0))
        gradient = (2 * u[1:-1] - u[2:] - u[:-2]
                    + scale * (1 - electrons + ratio * p)[1:-1])
        slope = electrons.copy()
        if frozen_empty is None:
            slope += ratio * p * (1 - p)
        change = tridiagonal_solve(2 + scale * slope[1:-1], -gradient)
        old, descent, factor = energy(u), gradient @ change, 1.0
        while True:
            trial = u.copy()
            trial[1:-1] += factor * change
            limit = old + 1e-4 * factor * descent + 1e-10 * abs(old)
            if energy(trial) <= limit or factor < 1e-8:
                break
            factor *= 0.5
        u = trial
        if np.max(np.abs(change)) < 1e-6:
            converged = True
            break
    assert converged, "Poisson iteration did not converge"

    p = empty_fraction(u)

    def response_width(response):
        rhs = np.zeros(x.size - 2)
        rhs[0] = 1.0
        du = tridiagonal_solve(2 + scale * response[1:-1], rhs)
        return STEP / (1 - du[0] + 0.5 * scale * response[0])

    fast = response_width(np.exp(-u))
    slow = response_width(np.exp(-u) + ratio * p * (1 - p))
    return {"u": u, "empty": p, "W": fast, "W_follow": slow}


def transient(pulse_bending, temperature, ratio):
    pulse = poisson(pulse_bending, temperature, ratio)
    rest = poisson(REST, temperature, ratio)
    start = poisson(REST, temperature, ratio, pulse["empty"])
    return pulse, start, rest


def recover(states, lam, clamp=True):
    w_p, w_0, w_inf = (state["W"] for state in states)
    x_p = max(w_p - lam, 0.0) if clamp else w_p - lam
    return (w_0**2 - w_inf**2) / ((w_inf - lam) ** 2 - x_p**2)


def half_filling_point(state, temperature):
    return np.interp(-DEPTH / thermal_energy(temperature), -state["u"], x)


# ---- worked example: dilute traps ----
T, dilute = 200.0, 0.01
kT = thermal_energy(T)
lam, lam_T = length_for(DEPTH), length_for(DEPTH - kT)
states = transient(PULSE, T, dilute)
W_P, W_0, W_inf = (s["W"] for s in states)
C_P, C_0, C_inf = (1e12 * EPS * AREA / (w * 1e-9) for w in (W_P, W_0, W_inf))
signal = (C_inf - C_0) / C_inf
x_R, x_P = W_inf - lam_T, W_P - lam_T
window = (x_R**2 - x_P**2) / W_inf**2
uncorrected = 2 * signal
pulse_only = 2 * signal * W_inf**2 / (W_inf**2 - W_P**2)
dilute_result = 2 * signal / window
bare_result, thermal_result = recover(states, lam), recover(states, lam_T)
assert abs(thermal_result / dilute - 1) < 0.003
assert abs(bare_result / dilute - 1) < 0.03       # neglects kT against dE
assert abs(dilute_result / dilute - 1) < 0.01     # first order in N_T/N
assert uncorrected < 0.7 * dilute and pulse_only < 0.8 * dilute

print("WORKED EXAMPLE")
print(f"relative permittivity {EPS / const.epsilon_0:.1f}; area {AREA*1e6:.1f} mm^2")
print(f"N = {N_SHALLOW:.3e} cm^-3; true N_T = {dilute*N_SHALLOW:.3e} cm^-3")
print(f"dE = {DEPTH:.3f} eV; T = {T:.0f} K; kT = {kT:.5f} eV")
print(f"band bending: rest {REST:.2f} eV, pulse {PULSE:.2f} eV")
print(f"lambda = {lam:.1f} nm; thermal lambda_T = {lam_T:.1f} nm")
print(f"C_P = {C_P:.4f} pF; C_0 = {C_0:.4f} pF; C_inf = {C_inf:.4f} pF")
print(f"Delta C = C_0 - C_inf = {C_0-C_inf:.4f} pF; |Delta C|/C_inf = {signal:.6f}")
print(f"W_P = {W_P:.2f} nm; W_0 = {W_0:.2f} nm; W_inf = {W_inf:.2f} nm")
print(f"with lambda_T: x_P = {x_P:.1f} nm; x_R = {x_R:.1f} nm")
print(f"(x_R^2-x_P^2)/W_inf^2 = {window:.4f}; inverse = {1/window:.4f}")
print(f"N_T uncorrected            = {uncorrected*N_SHALLOW:.4e} cm^-3")
print(f"N_T pulse window, lambda=0 = {pulse_only*N_SHALLOW:.4e} cm^-3")
print(f"N_T full formula, lambda   = {bare_result*N_SHALLOW:.4e} cm^-3")
print(f"N_T full formula, lambda_T = {thermal_result*N_SHALLOW:.4e} cm^-3")
print(f"N_T dilute formula, lambda_T = {dilute_result*N_SHALLOW:.4e} cm^-3")

# ---- large trap density, approach to the depletion limit ----
strong = 0.2
print(f"LARGE TRAP DENSITY, N_T/N = {strong:.2f}")
bare_errors = []
for temperature in (200.0, 100.0, 50.0):
    case = transient(PULSE, temperature, strong)
    refined = length_for(DEPTH - thermal_energy(temperature))
    error_bare = recover(case, lam) / strong - 1
    error_refined = recover(case, refined) / strong - 1
    bare_errors.append(error_bare)
    assert abs(error_refined) < 0.003
    print(f"T = {temperature:.0f} K: error of N_T with lambda {100*error_bare:.3f} %, "
          f"with lambda_T {100*error_refined:.3f} %")
    if temperature == T:
        strong_case = case
for warm, cold in zip(bare_errors, bare_errors[1:]):
    assert 0.4 < cold / warm < 0.6                # error linear in kT

pulse, start, rest = strong_case
distance_pulse = pulse["W"] - half_filling_point(pulse, T)
distance_rest = rest["W"] - half_filling_point(rest, T)
assert abs(distance_pulse - lam_T) < 1.0 and abs(distance_rest - lam_T) < 1.0
point_start, point_rest = half_filling_point(start, T), half_filling_point(rest, T)
assert point_start > point_rest + 10.0
first_order = 2 * (1 - rest["W"] / start["W"]) * rest["W"]**2 / (
    (rest["W"] - lam_T)**2 - (pulse["W"] - lam_T)**2)
follow = (rest["W"] + strong * (rest["W"] - lam_T)) / (1 + strong)
assert abs(rest["W_follow"] / follow - 1) < 0.005
print(f"at {T:.0f} K: W_0 = {start['W']:.1f} nm; W_inf = {rest['W']:.1f} nm")
print(f"W minus half-filling point: pulse {distance_pulse:.2f} nm, "
      f"rest {distance_rest:.2f} nm; lambda_T {lam_T:.2f} nm")
print(f"bending equals dE at: start {point_start:.1f} nm, end {point_rest:.1f} nm")
print(f"dilute formula would give N_T/N = {first_order:.4f}")
print(f"width if traps follow probe: solver {rest['W_follow']:.1f} nm, "
      f"formula {follow:.1f} nm")

# ---- pulse so shallow in bending that all traps fill ----
near_flat = 0.05
flat_case = transient(near_flat, T, dilute)
clamped = recover(flat_case, lam_T)
unclamped = recover(flat_case, lam_T, clamp=False)
assert flat_case[0]["W"] < lam_T
assert abs(clamped / dilute - 1) < 0.003 and unclamped / dilute - 1 > 0.02
print(f"PULSE BENDING {near_flat:.2f} eV: W_P = {flat_case[0]['W']:.1f} nm")
print(f"N_T with x_P = 0: {clamped*N_SHALLOW:.4e} cm^-3")
print(f"N_T with negative W_P-lambda_T squared: {unclamped*N_SHALLOW:.4e} cm^-3")

# ---- graded trap profile: recovered value is an x-weighted mean ----
def graded(position):
    return 0.02 * (1 + position / 1000.0)


graded_case = transient(PULSE, T, graded(x))
low, high = graded_case[0]["W"] - lam_T, graded_case[2]["W"] - lam_T
weighted = (quad(lambda s: s * graded(s), low, high)[0]
            / quad(lambda s: s, low, high)[0])
plain = quad(graded, low, high)[0] / (high - low)
found = recover(graded_case, lam_T)
assert abs(found / weighted - 1) < 0.005 and abs(found / plain - 1) > 0.02
print(f"GRADED TRAPS: N_T/N = {graded(0.0):.3f} at 0 nm, {graded(1000.0):.3f} at 1000 nm")
print(f"recovered N_T/N = {found:.5f}; x-weighted mean = {weighted:.5f}; "
      f"plain mean = {plain:.5f}")
print("all good")
```

Printed output:

```
WORKED EXAMPLE
relative permittivity 12.0; area 1.0 mm^2
N = 1.000e+15 cm^-3; true N_T = 1.000e+13 cm^-3
dE = 0.300 eV; T = 200 K; kT = 0.01723 eV
band bending: rest 5.00 eV, pulse 1.00 eV
lambda = 630.8 nm; thermal lambda_T = 612.4 nm
C_P = 93.1642 pF; C_0 = 41.3392 pF; C_inf = 41.4501 pF
Delta C = C_0 - C_inf = -0.1109 pF; |Delta C|/C_inf = 0.002675
W_P = 1140.46 nm; W_0 = 2570.20 nm; W_inf = 2563.33 nm
with lambda_T: x_P = 528.1 nm; x_R = 1950.9 nm
(x_R^2-x_P^2)/W_inf^2 = 0.5368; inverse = 1.8628
N_T uncorrected            = 5.3508e+12 cm^-3
N_T pulse window, lambda=0 = 6.6714e+12 cm^-3
N_T full formula, lambda   = 1.0158e+13 cm^-3
N_T full formula, lambda_T = 1.0008e+13 cm^-3
N_T dilute formula, lambda_T = 9.9676e+12 cm^-3
LARGE TRAP DENSITY, N_T/N = 0.20
T = 200 K: error of N_T with lambda 1.701 %, with lambda_T 0.097 %
T = 100 K: error of N_T with lambda 0.815 %, with lambda_T 0.023 %
T = 50 K: error of N_T with lambda 0.400 %, with lambda_T 0.006 %
at 200 K: W_0 = 2560.7 nm; W_inf = 2437.5 nm
W minus half-filling point: pulse 612.30 nm, rest 612.30 nm; lambda_T 612.40 nm
bending equals dE at: start 1948.3 nm, end 1825.2 nm
dilute formula would give N_T/N = 0.1859
width if traps follow probe: solver 2335.6 nm, formula 2335.5 nm
PULSE BENDING 0.05 eV: W_P = 223.8 nm
N_T with x_P = 0: 1.0013e+13 cm^-3
N_T with negative W_P-lambda_T squared: 1.0427e+13 cm^-3
GRADED TRAPS: N_T/N = 0.020 at 0 nm, 0.040 at 1000 nm
recovered N_T/N = 0.04725; x-weighted mean = 0.04717; plain mean = 0.04451
all good
```
